# Why stress along silicon [110] splits the in-plane optical phonons: a program that tests the result

```python
"""
Result under test: uniaxial stress s along [110] of a diamond-structure crystal
splits the two in-plane zone-centre optical phonons by
    w[110] - w[1-10] = r * S44 * s / (2 * w0)      (first order in s).
w0: unstrained optical frequency; p, q, r: phonon deformation constants,
undivided in this formula but divided by w0**2 in the code below;
S11, S12, S44: elastic compliances (1/GPa);
s > 0 is tension. Strains are tensor strains, so exy is half the
engineering shear. The independent road is a microscopic crystal
(Stillinger-Weber potential) relaxed under load, whose optical force
constants are obtained by differentiating its energy.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

# ---------- directions and the derived formulas ----------
PAR = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
PERP = np.array([1.0, -1.0, 0.0]) / np.sqrt(2)
ZED = np.array([0.0, 0.0, 1.0])
FRAME = np.array([PAR, PERP, ZED])


def hooke(stress, s11, s12, s44):
    """Tensor strain of a cubic crystal under a stress tensor."""
    diagonal = np.diag(np.diag(stress))
    return (s12 * np.trace(stress) * np.eye(3) + (s11 - s12) * diagonal
            + 0.5 * s44 * (stress - diagonal))


def secular(strain, p, q, r):
    """Change of squared frequency, in units of w0**2, as a matrix."""
    diagonal = np.diag(np.diag(strain))
    return (q * np.trace(strain) * np.eye(3) + (p - q) * diagonal
            + 2 * r * (strain - diagonal))


def closed_levels(s, p, q, r, s11, s12, s44):
    """Closed forms for phonons along [110], [1-10], [001]."""
    mean = (p + q) * (s11 + s12) * s / 2 + q * s12 * s
    half = r * s44 * s / 2
    return np.array([mean + half, mean - half,
                     p * s12 * s + q * (s11 + s12) * s])


# ---------- microscopic crystal: Stillinger-Weber silicon ----------
SW_EPS, SW_LEN, SW_CUT = 2.1683, 2.0951, 1.80      # eV, angstrom, reduced
SW_A, SW_B, SW_LAMBDA, SW_GAMMA = 7.049556277, 0.6022245584, 21.0, 1.20
GPA_PER_EV_A3 = sc.e / 1e-30 / 1e9
SI_MASS = 28.0855 * sc.atomic_mass


def pair_energy(length):
    x = length / SW_LEN
    return SW_EPS * SW_A * (SW_B / x**4 - 1) * np.exp(1 / (x - SW_CUT))


def pair_slope(length):
    return np.imag(pair_energy(length + 1e-30j)) / 1e-30


BOND = brentq(pair_slope, 1.08 * SW_LEN, 1.17 * SW_LEN, xtol=1e-14)
LATTICE = 4 * BOND / np.sqrt(3)
CELL = LATTICE**3 / 4
TETRA = BOND / np.sqrt(3) * np.array(
    [[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]], dtype=float)
PAIRS = np.triu_indices(4, 1)


def tensor(v):
    return np.array([[v[0], v[5], v[4]], [v[5], v[1], v[3]],
                     [v[4], v[3], v[2]]])


def energy(v):
    """Energy per two-atom cell; v = (exx,eyy,ezz,eyz,exz,exy, sublattice shift)."""
    bonds = TETRA + TETRA @ tensor(v) + v[6:]
    lengths = np.sqrt((bonds**2).sum(axis=1))
    cosines = (bonds @ bonds.T) / np.outer(lengths, lengths)
    decay = np.exp(SW_GAMMA / (lengths / SW_LEN - SW_CUT))
    angular = (np.outer(decay, decay) * (cosines + 1 / 3)**2)[PAIRS].sum()
    return pair_energy(lengths).sum() + 2 * SW_EPS * SW_LAMBDA * angular


def gradient(v):
    """Complex-step derivative, free of cancellation error."""
    return np.array([np.imag(energy(v + 1e-30j * e)) / 1e-30
                     for e in np.eye(9)])


def hessian(v, indices):
    h = 1e-3
    rows = []
    for k in indices:
        e = np.eye(9)[k] * h
        rows.append((8 * (gradient(v + e) - gradient(v - e))
                     - gradient(v + 2 * e) + gradient(v - 2 * e)) / (12 * h))
    block = np.array(rows)[:, list(indices)]
    return (block + block.T) / 2


H0 = hessian(np.zeros(9), range(9))
H0_INV = np.linalg.inv(H0)
K0 = H0[6, 6]
assert np.linalg.eigvalsh(H0).min() > 0


def relax(stress):
    """Strain and sublattice shift in equilibrium with a stress in GPa."""
    load = np.zeros(9)
    load[:6] = CELL / GPA_PER_EV_A3 * np.array(
        [stress[0, 0], stress[1, 1], stress[2, 2],
         2 * stress[1, 2], 2 * stress[0, 2], 2 * stress[0, 1]])
    v = np.zeros(9)
    for _ in range(40):
        v = v - H0_INV @ (gradient(v) - load)
    assert np.abs(gradient(v) - load).max() < 1e-9
    # second neighbours must stay outside the range of the potential
    shrink = 1 - np.abs(np.linalg.eigvalsh(tensor(v))).max()
    assert LATTICE / np.sqrt(2) * shrink > SW_CUT * SW_LEN
    return v


def optical(v):
    """Squared optical frequencies as a matrix, in units of w0**2."""
    return hessian(v, (6, 7, 8)) / K0


def slope(stress, s=0.05):
    """First-order response of the optical matrix per unit of load."""
    return (optical(relax(s * stress)) - optical(relax(-s * stress))) / (2 * s)


# constants of the model crystal, each from a load other than [110]
m11 = CELL / GPA_PER_EV_A3 * H0_INV[0, 0]
m12 = CELL / GPA_PER_EV_A3 * H0_INV[0, 1]
m44 = 4 * CELL / GPA_PER_EV_A3 * H0_INV[5, 5]
step = 3e-4
stretch = np.zeros(9)
stretch[2] = step
d_zz = (optical(stretch) - optical(-stretch)) / (2 * step)
mp, mq = d_zz[2, 2], d_zz[0, 0]
cube = np.ones((3, 3)) / 3
v_plus, v_minus = relax(0.05 * cube), relax(-0.05 * cube)
d_cube = optical(v_plus) - optical(v_minus)
diag111 = np.ones(3) / np.sqrt(3)
mr = ((diag111 @ d_cube @ diag111 - PERP @ d_cube @ PERP)
      / (6 * (v_plus[5] - v_minus[5])))
shear = np.zeros(9)
shear[5] = step
mr_clamped = (optical(shear) - optical(-shear))[0, 1] / (4 * step)
assert abs(mr_clamped - mr) > 0.01      # sublattice relaxation matters

# [110] load: all three levels, mode directions, splitting
uniaxial = np.outer(PAR, PAR)
response = FRAME @ slope(uniaxial) @ FRAME.T
predicted = closed_levels(1.0, mp, mq, mr, m11, m12, m44)
size = np.abs(predicted).max()
assert np.abs(np.diag(response) - predicted).max() < 1e-3 * size
assert np.abs(response - np.diag(np.diag(response))).max() < 1e-6 * size
micro_split = response[0, 0] - response[1, 1]
assert abs(micro_split / (mr * m44) - 1) < 2e-3
v110 = relax(0.05 * uniaxial)
assert abs(v110[5] / (m44 * 0.05 / 4) - 1) < 1e-2    # nonlinear strain remains

# dropping only the shear (and the shift it drives) restores degeneracy
no_shear = v110.copy()
no_shear[3:] = 0
false_pair = np.linalg.eigvalsh(optical(no_shear)[:2, :2])
assert false_pair[1] - false_pair[0] < 1e-8
true_pair = np.linalg.eigvalsh(optical(v110)[:2, :2])
assert true_pair[1] - true_pair[0] > 1e-5

# a load without symmetry tests the entire secular matrix
odd = np.array([[0.5, 0.3, -0.2], [0.3, -0.4, 0.6], [-0.2, 0.6, 0.8]])
odd_formula = secular(hooke(odd, m11, m12, m44), mp, mq, mr)
assert (np.abs(slope(odd) - odd_formula).max()
        < 1e-3 * np.abs(odd_formula).max())

# transverse stress subtracts; equal biaxial stress gives no splitting
for ratio in (0.4, 1.0):
    d = slope(uniaxial + ratio * np.outer(PERP, PERP))
    gap = PAR @ d @ PAR - PERP @ d @ PERP
    assert abs(gap - (1 - ratio) * mr * m44) < 2e-3 * abs(mr * m44)

# ---------- symmetry: three constants, and Raman selection rules ----------
group = []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(order)])
assert len(group) == 24
sym_char = [(np.trace(g)**2 + np.trace(g @ g)) / 2 for g in group]
n_constants = np.mean(np.square(sym_char))
assert abs(n_constants - 3) < 1e-12
seed = np.random.default_rng(4).normal(size=(3, 3, 3))
seed = seed + seed.transpose(1, 0, 2)
raman = sum(np.einsum('ai,bj,ck,ijk->abc', g, g, g, seed) for g in group)
raman = raman / raman[0, 1, 2]


def strength(phonon, e_in, e_out):
    return float(np.einsum('i,j,k,ijk->', e_out, e_in, phonon, raman)**2)


top_face = [sum(strength(ph, a, b) for a in (PAR, PERP) for b in (PAR, PERP))
            for ph in FRAME]
side_face = [strength(ph, PAR, ZED) for ph in FRAME]
end_face = [strength(ph, PERP, ZED) for ph in FRAME]
assert max(top_face[:2]) < 1e-20 and top_face[2] > 0.5
assert np.allclose(side_face, [1, 0, 0]) and np.allclose(end_face, [0, 1, 0])

# ---------- worked example: rough typical values for silicon ----------
w0, p, q, r = 520.0, -1.8, -2.3, -0.7           # 1/cm; units of w0**2
c11, c12, c44 = 166.0, 64.0, 80.0               # GPa
stress = -1.0                                   # GPa, compression
stiffness = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
compliance = np.linalg.inv(stiffness)
s11, s12, s44 = compliance[0, 0], compliance[0, 1], 1 / c44
strain = hooke(stress * uniaxial, s11, s12, s44)
matrix = secular(strain, p, q, r)
levels = closed_levels(stress, p, q, r, s11, s12, s44)
assert np.allclose(np.sort(levels), np.linalg.eigvalsh(matrix), atol=1e-13)
shifts = w0 * levels / 2
full = w0 * (np.sqrt(1 + levels) - 1)
split = r * s44 * stress * w0 / 2
full_split = full[0] - full[1]
assert abs(full_split / split - 1) < 0.01
false_shift = w0 * (levels[0] + levels[1]) / 4
rotated_split = (p - q) * s44 * stress * w0 / 4
mev = 100 * sc.h * sc.c / sc.e * 1000           # meV per 1/cm

# neglected effects
loaded = FRAME @ optical(relax(stress * uniaxial)) @ FRAME.T
nonlinear = ((np.sqrt(loaded[0, 0]) - np.sqrt(loaded[1, 1]))
             / (mr * m44 * stress / 2) - 1)
wavelength, index, a_nm, zone_edge = 532.0, 4.15, 0.543, 410.0
q_fraction = (4 * np.pi * index / wavelength) / (2 * np.pi / a_nm)
dispersion = (w0 - zone_edge) / 2 * (1 - np.cos(np.pi * q_fraction))
holes, d0, temperature = 1e17, 30.0, 300.0      # 1/cm3, eV, K
kt = sc.k * temperature / sc.e
coupling = d0 / (10 * a_nm)                     # eV per angstrom; twice the usual d0/(2*a)
du = 0.01 * kt / coupling


def hole_free_energy(u):
    """One hole in two levels split as +-coupling*u, in eV."""
    return -kt * np.log(2 * np.cosh(coupling * u / kt))


curvature = (hole_free_energy(du) - 2 * hole_free_energy(0)
             + hole_free_energy(-du)) / du**2
assert abs(curvature / (-coupling**2 / kt) - 1) < 1e-3
holes_per_cell = holes * (a_nm * 1e-7)**3 / 4
omega = 2 * np.pi * sc.c * 100 * w0
spring = SI_MASS / 2 * omega**2 / sc.e * 1e-20  # eV per angstrom**2
hole_shift = w0 / 2 * holes_per_cell * curvature / spring
heating, thermal_slope, linewidth = 10.0, -0.02, 3.0

# ---------- output ----------
sw_w0 = np.sqrt(K0 * sc.e * 1e20 / (SI_MASS / 2)) / (2 * np.pi * sc.c * 100)
print("MODEL CRYSTAL (Stillinger-Weber), test of structure")
print(f"optical frequency w0: {sw_w0:.1f} 1/cm")
print(f"p, q, r over w0^2: {mp:.3f}, {mq:.3f}, {mr:.3f}")
print(f"r over w0^2 with sublattices clamped: {mr_clamped:.3f}")
print(f"S11, S12, S44: {1e3*m11:.3f}, {1e3*m12:.3f}, {1e3*m44:.3f} 1/TPa")
print(f"[110] load, split of w^2/w0^2, direct: {1e3*micro_split:.4f} 1e-3/GPa")
print(f"same from r*S44: {1e3*mr*m44:.4f} 1e-3/GPa")
print(f"pair gap at 0.05 GPa, shear kept: {true_pair[1]-true_pair[0]:.3e} w0^2")
print(f"pair gap, shear removed: {false_pair[1]-false_pair[0]:.1e} w0^2")
print(f"constants allowed by cubic symmetry: {n_constants:.0f}")
print("RAMAN STRENGTH for phonons [110], [1-10], [001] (relative)")
for name, row in (("(001) face, summed in-plane polarisations", top_face),
                  ("(1-10) face, crossed [110]/[001]", side_face),
                  ("(110) face, crossed [1-10]/[001]", end_face)):
    print(f"{name}: " + ", ".join(f"{x:.2f}" for x in row))
print("EXAMPLE: silicon, rough typical inputs")
print(f"w0: {w0:.0f} 1/cm; stress along [110]: {stress:.1f} GPa")
print(f"p, q, r over w0^2: {p}, {q}, {r}")
print(f"C11, C12, C44: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"S11, S12, S44: {1e3*s11:.3f}, {1e3*s12:.3f}, {1e3*s44:.3f} 1/TPa")
print(f"strain exx = eyy: {1e3*strain[0,0]:.3f} 1e-3")
print(f"strain ezz: {1e3*strain[2,2]:.3f} 1e-3")
print(f"tensor shear exy: {1e3*strain[0,1]:.3f} 1e-3")
print(f"in-plane diagonal A/w0^2: {1e3*matrix[0,0]:.3f} 1e-3")
print(f"in-plane off-diagonal B/w0^2: {1e3*matrix[0,1]:.3f} 1e-3")
print(f"[001] level/w0^2: {1e3*levels[2]:.3f} 1e-3")
print(f"shift of [110] phonon: {shifts[0]:+.3f} 1/cm")
print(f"shift of [1-10] phonon: {shifts[1]:+.3f} 1/cm")
print(f"shift of [001] phonon: {shifts[2]:+.3f} 1/cm")
print(f"splitting [110] minus [1-10]: {split:+.3f} 1/cm = {split*mev:+.4f} meV")
print(f"shear omitted: both in-plane shifts {false_shift:+.3f} 1/cm")
print(f"principal strains in diagonal formula: split {rotated_split:+.3f} 1/cm")
print(f"engineering shear used as exy: split {2*split:+.3f} 1/cm")
print("NEGLECTED EFFECTS")
print(f"splitting with full square roots: {full_split:+.4f} 1/cm")
print(f"nonlinear change of splitting, model crystal, load per original area: {100*nonlinear:+.1f} %")
print(f"10% transverse stress: splitting {0.9*split:+.3f} 1/cm")
print(f"laser {wavelength:.0f} nm, index {index}, a {a_nm} nm (rough)")
print(f"Raman wavevector over 2pi/a: {q_fraction:.4f}")
print(f"rough zone-edge frequency: {zone_edge:.0f} 1/cm")
print(f"wavevector lowers frequency, order of magnitude: {dispersion:.3f} 1/cm")
print(f"holes {holes:.0e} 1/cm3, d0 {d0:.0f} eV, {temperature:.0f} K (rough)")
print(f"static hole shift, crude upper bound on its size: {hole_shift:+.2f} 1/cm")
print(f"heating {heating:.0f} K at {thermal_slope} 1/cm/K (rough): "
      f"{heating*thermal_slope:+.2f} 1/cm")
print(f"rough linewidth {linewidth:.0f} 1/cm; splitting/linewidth: "
      f"{abs(split)/linewidth:.2f}")
print("verified")
```

It prints:

```
MODEL CRYSTAL (Stillinger-Weber), test of structure
optical frequency w0: 594.8 1/cm
p, q, r over w0^2: -1.850, -1.470, 0.199
r over w0^2 with sublattices clamped: -1.264
S11, S12, S44: 9.984, -3.349, 17.715 1/TPa
[110] load, split of w^2/w0^2, direct: 3.5214 1e-3/GPa
same from r*S44: 3.5214 1e-3/GPa
pair gap at 0.05 GPa, shear kept: 1.750e-04 w0^2
pair gap, shear removed: 0.0e+00 w0^2
constants allowed by cubic symmetry: 3
RAMAN STRENGTH for phonons [110], [1-10], [001] (relative)
(001) face, summed in-plane polarisations: 0.00, 0.00, 2.00
(1-10) face, crossed [110]/[001]: 1.00, 0.00, 0.00
(110) face, crossed [1-10]/[001]: 0.00, 1.00, 0.00
EXAMPLE: silicon, rough typical inputs
w0: 520 1/cm; stress along [110]: -1.0 GPa
p, q, r over w0^2: -1.8, -2.3, -0.7
C11, C12, C44: 166, 64, 80 GPa
S11, S12, S44: 7.670, -2.134, 12.500 1/TPa
strain exx = eyy: -2.768 1e-3
strain ezz: 2.134 1e-3
tensor shear exy: -3.125 1e-3
in-plane diagonal A/w0^2: 6.439 1e-3
in-plane off-diagonal B/w0^2: 4.375 1e-3
[001] level/w0^2: 8.890 1e-3
shift of [110] phonon: +2.812 1/cm
shift of [1-10] phonon: +0.537 1/cm
shift of [001] phonon: +2.311 1/cm
splitting [110] minus [1-10]: +2.275 1/cm = +0.2821 meV
shear omitted: both in-plane shifts +1.674 1/cm
principal strains in diagonal formula: split -0.812 1/cm
engineering shear used as exy: split +4.550 1/cm
NEGLECTED EFFECTS
splitting with full square roots: +2.2677 1/cm
nonlinear change of splitting, model crystal, load per original area: +11.6 %
10% transverse stress: splitting +2.047 1/cm
laser 532 nm, index 4.15, a 0.543 nm (rough)
Raman wavevector over 2pi/a: 0.0085
rough zone-edge frequency: 410 1/cm
wavevector lowers frequency, order of magnitude: 0.019 1/cm
holes 1e+17 1/cm3, d0 30 eV, 300 K (rough)
static hole shift, crude upper bound on its size: -0.09 1/cm
heating 10 K at -0.02 1/cm/K (rough): -0.20 1/cm
rough linewidth 3 1/cm; splitting/linewidth: 0.76
verified
```
